# Thickness at which a perpendicular magnetic film turns in-plane

## Problem

A ferromagnetic film lies in the $xy$ plane. Its magnetic thickness is $t$, its lateral size is very large compared with $t$, and its magnetization has the fixed magnitude $M_s$ and the same direction everywhere. The interfaces favour the normal direction $z$: turning the magnetization by an angle $\theta$ away from the normal costs an energy per area $K_s\sin^2\theta$, with $K_s>0$ counted for both faces together. No external field is applied.

(a) At what thickness does the easy axis leave the normal and go into the plane?

(b) How does the answer change if the interior of the film has an anisotropy of its own, with energy density $K_v\sin^2\theta$?

For numbers, take $M_s=1.20$ MA/m and $K_s=1.30$ mJ/m², rough typical values for a thin CoFeB film on MgO, with $K_v=0$ in part (a).

## A tempting solution

The normal component of the magnetization is $M_z=M_s\cos\theta$. It ends at the faces and leaves magnetic surface charges $+M_s\cos\theta$ on the top and $-M_s\cos\theta$ on the bottom. A wide sheet of charge density $\sigma$ produces a field $\sigma/2$ pointing away from it on each side. Between the two sheets the fields add, and outside they cancel, so

$$H_z=-M_s\cos\theta\ \text{ inside},\qquad H_z=0\ \text{ outside}.$$

The in-plane component leaves charges at the distant edges alone, and their field is negligible in a very wide film.

A moment in a field has the energy density $-\mu_0\mathbf M\cdot\mathbf H$. Here this is $+\mu_0M_s^2\cos^2\theta$. Multiplying by $t$ and adding the interface term gives

$$\frac{E}{\text{area}}=\mu_0M_s^2\,t\cos^2\theta+K_s\sin^2\theta .$$

The normal state costs $\mu_0M_s^2t$ and the in-plane state costs $K_s$. They are equal at $t=K_s/(\mu_0M_s^2)$, which for the given numbers is 0.72 nm.

## Where it fails

The field $\mathbf H$ is correct. The energy is not, because $-\mu_0\mathbf M\cdot\mathbf H$ is the energy of a moment in a field made by something else. Here the film makes the field itself. Summing $-\mu_0\mathbf M\cdot\mathbf H$ over the film counts the interaction of moments $i$ and $j$ twice: once as $i$ in the field of $j$, once as $j$ in the field of $i$.

The correct factor follows from building up the magnetization. Let it grow from zero as $\lambda\mathbf M$, with $\lambda$ running from 0 to 1. The field is proportional to its sources, so at that stage it is $\lambda\mathbf H$. The next increment $\mathbf M\,d\lambda$ is placed in the field already present and costs

$$dw=-\mu_0(\lambda\mathbf H)\cdot\mathbf M\,d\lambda .$$

Integration gives

$$w=-\mu_0\mathbf M\cdot\mathbf H\int_0^1\lambda\,d\lambda=-\tfrac12\mu_0\mathbf M\cdot\mathbf H=\tfrac12\mu_0M_s^2\cos^2\theta .$$

The field acting on an atomic moment also has a part from its near surroundings, proportional to $\mathbf M$ when these have cubic or isotropic symmetry. Its energy is proportional to $\mathbf M\cdot\mathbf M=M_s^2$ and does not depend on $\theta$, so it is left out.

The torque confirms the factor. The torque per volume has magnitude

$$\mu_0|\mathbf M\times\mathbf H|=\mu_0M_s^2\sin\theta\cos\theta$$

and pushes $\theta$ towards $90^\circ$. It must equal $-dw/d\theta$. With the factor $\tfrac12$,

$$-\frac{d}{d\theta}\left(\tfrac12\mu_0M_s^2\cos^2\theta\right)=\mu_0M_s^2\sin\theta\cos\theta ,$$

as required. The tempting energy would give twice this torque, because its derivative treats the change of $\mathbf H$ during the rotation as extra work.

An atomic calculation gives the same verdict. For dipoles on a bcc lattice, in a film with (001) faces, each pair was counted once and the energy difference between normal and in-plane alignment was summed. The tenth layer adds 1.00000 times $\tfrac12\mu_0M_s^2$ times the layer spacing.

## Correct solution

Define the magnetostatic energy density

$$K_d=\tfrac12\mu_0M_s^2 .$$

With the volume anisotropy included from the start, the energy per area is

$$\frac{E}{\text{area}}=K_dt\cos^2\theta+K_s\sin^2\theta+K_vt\sin^2\theta .$$

Replacing $\cos^2\theta$ by $1-\sin^2\theta$ collects the angular dependence in one term:

$$\frac{E}{\text{area}}=K_dt+\left[K_s-(K_d-K_v)t\right]\sin^2\theta .$$

If the bracket is positive, the minimum is at $\sin\theta=0$, the normal. If it is negative, the minimum is at $\sin^2\theta=1$, in the plane. For $K_v<K_d$ the bracket falls with thickness and changes sign at

$$t_c=\frac{K_s}{K_d-K_v},\qquad\text{so that}\qquad t_c=\frac{2K_s}{\mu_0M_s^2}\quad\text{for }K_v=0 .$$

The film is perpendicular below $t_c$ and in-plane above it. The interface term is fixed per area, while the magnetostatic cost grows with the amount of material.

For the given film $K_d=0.9048$ MJ/m³, and since 1 MJ/m³ equals 1 mJ/m² per nm,

$$t_c=\frac{1.30\ \text{mJ/m}^2}{0.9048\ \text{mJ/m}^2\text{ per nm}}=1.44\ \text{nm},$$

twice the tempting value. The difference matters at 1.0 nm. There the magnetostatic cost is 0.905 mJ/m², and the bracket is $1.30-0.905=0.395$ mJ/m²: the film is perpendicular, although the tempting solution puts it in the plane. At 2.0 nm the cost is 1.810 mJ/m² and the bracket is $-0.510$ mJ/m², so the film is in-plane.

### Other signs of the anisotropies

For part (b), a positive $K_v$ helps the normal direction and raises $t_c$. With $K_v=+0.10$ MJ/m³ the transition moves to 1.62 nm, and with $K_v=-0.10$ MJ/m³ to 1.29 nm, at fixed $K_s$ and $M_s$.

If $K_v\ge K_d$ and $K_s>0$, the bracket is positive at every thickness and there is no transition. If $K_v>K_d$ but $K_s<0$, the order is reversed: a thin film is in-plane, and it becomes perpendicular above $|K_s|/(K_v-K_d)$.

The bracket is a straight line in $t$, with intercept $K_s$ and slope $-(K_d-K_v)$. If $K_s$, $K_v$ and $M_s$ do not change with thickness, a plot of the measured net anisotropy per area against magnetic thickness therefore gives, in this continuum model, $K_s$ from the intercept and the difference $K_d-K_v$ from the slope. To find $K_v$ itself, $M_s$ must be known as well.

## Does the axis rotate or jump?

In the uniform model it jumps. The energy contains $\sin^2\theta$ and no higher power, so there is no minimum at an intermediate angle. At $t_c$ the bracket vanishes and all directions have the same energy. A canted state needs a further ingredient, and finite exchange stiffness supplies one.

Let the interface anisotropy act at one face, $z=0$, let the face $z=t$ be free, and set $K_v=0$. The angle may now depend on $z$. Since the magnetization is still uniform along the film, the field at each depth is $H_z=-M_z(z)$, and the magnetostatic density remains $K_d\cos^2\theta$. With exchange stiffness $A$,

$$\frac{E}{\text{area}}=\int_0^t\left[A\left(\frac{d\theta}{dz}\right)^2+K_d\cos^2\theta\right]dz+K_s\sin^2\theta(0).$$

**End of the normal state.** For small $\theta$, $\cos^2\theta\approx1-\theta^2$ and $\sin^2\theta\approx\theta^2$. The energy change is

$$\int_0^t\left(A\theta'^2-K_d\theta^2\right)dz+K_s\theta(0)^2 .$$

In a thin enough film this is positive for every small deviation. Stability is first lost when a nonzero deviation makes the expression stationary with value zero. Varying $\theta$ and integrating $2A\theta'\,\delta\theta'$ by parts gives

$$A\theta''+K_d\theta=0,\qquad \theta'(t)=0,\qquad A\theta'(0)=K_s\theta(0).$$

Let $\ell=\sqrt{A/K_d}$. The first two conditions are met by $\theta=C\cos[(t-z)/\ell]$, for which $\theta'(0)=(C/\ell)\sin(t/\ell)$. The third then reads $(A/\ell)\tan(t/\ell)=K_s$. Because $A/\ell=\sqrt{AK_d}$, the normal state ends at

$$t_1=\ell\arctan s,\qquad s=\frac{K_s}{\sqrt{AK_d}} .$$

**Start of the in-plane state.** Put $\theta=\pi/2+\varphi$ with small $\varphi$. Now $\cos^2\theta\approx\varphi^2$ and $\sin^2\theta\approx1-\varphi^2$, so both anisotropy terms change sign:

$$\int_0^t\left(A\varphi'^2+K_d\varphi^2\right)dz-K_s\varphi(0)^2 .$$

The conditions become $A\varphi''=K_d\varphi$, $\varphi'(t)=0$ and $-A\varphi'(0)=K_s\varphi(0)$. The solution $\varphi=C\cosh[(t-z)/\ell]$ gives $(A/\ell)\tanh(t/\ell)=K_s$, hence

$$t_2=\ell\,\text{artanh}\,s\qquad(s<1).$$

Since $\ell s=K_s/K_d=t_c$ and $\arctan s<s<\text{artanh}\,s$, the simple result lies between the two limits. For small $s$ they are $t_c(1\mp s^2/3)$, and they merge as $A\to\infty$. For $s\ge1$ the tanh cannot reach the required value: the moments near the interface stay tilted however thick the film is.

With $A=20$ pJ/m, a round value, $\ell=4.70$ nm and $s=0.306$. The limits are $t_1=1.39$ nm and $t_2=1.48$ nm. Between them neither uniform state is stable, so a magnetization that stays uniform along the film is canted and slightly twisted, by about one degree through the thickness. It turns within a window of about 0.09 nm, less than one atomic layer for this $A$. The window scales roughly as $1/A$: it is 0.18 nm, more than one layer, for $A=10$ pJ/m, and it shrinks to 0.02 nm if $K_s$ is shared equally by the two faces. In a very wide film this single-domain canted state is not the lowest one: stripe domains with a period near 1 µm lie about 1 µJ/m² below it in the window. A discretized version of this energy, with 201 points through the thickness, gave both limits to within one part in $10^4$.

## Ripples along the film

The magnetization may also vary along the film. Start from the in-plane state magnetized along $y$ and add a small ripple $m_z=\varepsilon\cos qx$, where $\mathbf m=\mathbf M/M_s$, uniform through the thickness. The faces now carry alternating charges that partly compensate one another.

A single sheet with charge $\sigma\cos qx$ has the potential $(\sigma/2q)e^{-q|z|}\cos qx$: it satisfies Laplace's equation off the sheet, and its slope jumps by $-\sigma\cos qx$ across it. The opposite face subtracts the same potential reduced by $e^{-qt}$. Half of charge times potential, summed over both faces and averaged along $x$, gives

$$\tfrac12\mu_0M_s^2\langle m_z^2\rangle\,\frac{1-e^{-qt}}{q}=K_dt\,\langle m_z^2\rangle\,\frac{1-e^{-qt}}{qt}.$$

The exchange cost is $Aq^2t\langle m_z^2\rangle$ and the interface gain is $-K_s\langle m_z^2\rangle$. The in-plane state is stable against the ripple if

$$Aq^2+K_d\frac{1-e^{-qt}}{qt}-\frac{K_s}{t}>0\quad\text{for all }q .$$

For small $qt$ the fraction is $1-qt/2$. The derivative with respect to $q$ is then $2Aq-K_dt/2$, which vanishes at $q=K_dt/(4A)$. Inserting this gives

$$Aq^2-\frac{K_dqt}{2}=\frac{K_d^2t^2}{16A}-\frac{K_d^2t^2}{8A}=-\frac{K_d^2t^2}{16A}.$$

The threshold condition is $K_s/t=K_d[1-K_dt^2/(16A)]$, so to first order it lies above $t_c$ by the fraction $K_dt_c^2/(16A)$. For this film that is 0.58 %, and numerical minimization of the full expression also gives 0.58 %, with a threshold at 1.45 nm and a ripple wavelength of 390 nm. This shift is smaller than that from the twist. With twist and ripple allowed together, the in-plane state gives way at 1.49 nm, slightly above $t_2$, to a ripple of about 380 nm, so a thinning wide film enters a striped state before the uniform canted one. On the perpendicular side a wide film also gains energy by splitting into up and down domains; at 1.38 nm stripes of 3 µm period already lie below the single-domain state.

## A small pillar

A memory element is not infinitely wide. For a uniformly magnetized square plate the magnetostatic energy density is $K_d(N_z\cos^2\theta+N_x\sin^2\theta)$, where $N_z$ and $N_x$ are the demagnetizing factors along the normal and along an edge, with $N_z+2N_x=1$. The part that depends on angle is $-K_d(N_z-N_x)\sin^2\theta$, so with $K_v=0$ the condition becomes

$$K_s=K_d(N_z-N_x)\,t .$$

For a very wide film $N_z=1$ and $N_x=0$, and $t_c$ is recovered. For a side of 50 nm and a thickness equal to $t_c$, integration over the surface charges gives $N_z=0.9216$ and $N_x=0.0392$. The difference is 0.882, which suggests $1.437/0.882=1.63$ nm. At that larger thickness $N_z-N_x$ is smaller still, and the self-consistent solution is 1.65 nm, 15 % above the wide-film value.

An element that stores information also needs an energy barrier. If its magnetization reverses as a whole, the barrier is the net anisotropy per area times the area. Requiring $60\,k_BT$ at 300 K, which is $2.5\times10^{-19}$ J, over an area of $2.5\times10^{-15}$ m² means a net anisotropy of 0.10 mJ/m². The pillar meets this up to 1.51 nm. A 50 nm pillar does not reverse quite as a whole, however. When the magnetization may vary across the pillar, the barrier at 1.51 nm drops to about $51\,k_BT$ for $A=20$ pJ/m, and $60\,k_BT$ is kept only up to about 1.48 nm. That still exceeds $t_c$ of the uniform wide film, by a small margin. For $A=10$ pJ/m the barrier is about $49\,k_BT$ already at $t_c$. Whether a pillar cut from an in-plane film is usefully perpendicular thus depends on the exchange stiffness.

## The result beside real films

CoFeB free layers on MgO in perpendicular magnetic tunnel junctions are roughly 1 to 2 nm thick, and the calculated 1.44 nm falls in that range. The inputs depend on composition, annealing and the neighbouring layers, so the second decimal has no predictive value for a particular sample. Each of the following changes is made with the other inputs held fixed.

- **Magnetization.** Taking the logarithm of $t_c=2K_s/(\mu_0M_s^2)$ and differentiating gives $\delta t_c/t_c=\delta K_s/K_s-2\,\delta M_s/M_s$. An $M_s$ larger by 5 % lowers $t_c$ to 1.30 nm.
- **Dead layer.** Some deposited material may carry no moment. If this amounts to 0.3 nm, an assumed value, the transition occurs at a deposited thickness of 1.74 nm.
- **Heating.** If $K_s\propto M_s^p$, then $t_c\propto M_s^{p-2}$. With an assumed $p=3$, a 10 % drop of $M_s$ lowers $t_c$ to 1.29 nm. With $p=2$ it would not move.
- **Atomic layers.** Near a face the surroundings of a dipole are no longer cubic, and the lattice sum departs from the continuum value by an amount whose size and sign depend on the lattice (a simple cubic (001) film exceeds it by 0.08 of a layer). In the bcc (001) lattice sum the whole film falls short of the continuum energy by 0.42 of a layer. For an assumed lattice constant of 0.287 nm the layer spacing is half of that, and the shortfall is $\delta=0.061$ nm. The magnetostatic term becomes $K_d(t-\delta)$, and the transition moves up by $\delta$, to 1.50 nm. This applies if $K_s$ describes the electronic anisotropy alone. A $K_s$ read from the intercept of a thickness plot already contains $K_d\delta$, and the correction must not be added again.

With the values assumed here, the dead layer moves the number by 0.3 nm, the finite width of a 50 nm pillar by 0.22 nm and $K_v=+0.10$ MJ/m³ by 0.18 nm; the order depends on those assumed values. The numerical output below lists the inputs and the main results. It does not include the combined twist-and-ripple limit, the stripe energies, the pillar barriers for nonuniform reversal, the canting windows for $A=10$ pJ/m and for a shared $K_s$, or the simple cubic lattice sum, which come from separate calculations.

## Calculated quantities

```
Input Ms: 1.20 MA/m
Input Ks, both faces: 1.30 mJ/m^2
Input exchange stiffness A: 20.0 pJ/m
Magnetostatic density Kd: 0.9048 MJ/m^3
Critical thickness tc (Kv = 0): 1.4368 nm
Magnetostatic cost Kd*t at 1.0 nm: 0.905 mJ/m^2
Net anisotropy Ks-Kd*t at 1.0 nm: 0.395 mJ/m^2
Magnetostatic cost Kd*t at 2.0 nm: 1.810 mJ/m^2
Net anisotropy Ks-Kd*t at 2.0 nm: -0.510 mJ/m^2
Twist length sqrt(A/Kd): 4.702 nm
Ratio Ks/sqrt(A*Kd): 0.3056
Twist: normal state ends at: 1.3944 nm
Twist: in-plane state starts at: 1.4842 nm
Stripes: in-plane state stable above: 1.4452 nm
Stripes: shift of threshold: 0.58 %
Stripes: estimated shift: 0.58 %
Stripes: wavelength at threshold: 390 nm
Pillar side: 50 nm
Pillar Nz at thickness tc: 0.9216
Pillar Nx at thickness tc: 0.0392
Pillar critical thickness: 1.653 nm
Temperature of use: 300 K
Required barrier: 60 kT
Pillar thickness with that barrier: 1.512 nm
Volume anisotropy tried, +/-: 0.10 MJ/m^3
tc with +Kv: 1.615 nm
tc with -Kv: 1.294 nm
Ms increase tried: 5 %
tc with increased Ms: 1.303 nm
Dead layer assumed: 0.3 nm
Deposited thickness at transition: 1.737 nm
Heating: drop of Ms assumed: 10 %
Heating: power of Ms in Ks assumed: 3
Heating: tc: 1.293 nm
Lattice constant assumed, bcc: 0.287 nm
Dipole sum per added layer / continuum: 1.00000
Dipole sum: missing layers: 0.4245
Dipole sum: offset to add to tc: 0.0609 nm
```
